# Why the Mott–Schottky Line Misses Flat Band by kT/e: a numerical check

```python
"""Mott-Schottky law for a depleted semiconductor electrode.

Result under test (n-type, V = potential positive of flat band, v = eV/kT):
  1/C^2 = 2/(e eps N) * (kT/e) * (v - 1 + exp(-v)) / (1 - exp(-v))^2
which tends to the line 2/(e eps N) * (V - kT/e) for v >> 1.
C: capacitance per area, eps: permittivity, N: dopant density,
L_D = sqrt(eps kT / (e^2 N)): Debye length.
The reference side solves the nonlinear Poisson equation on a grid,
integrates the space charge and differentiates it numerically.
SI units inside; engineering units in the printed output.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit, gamma

e, hbar, m0 = const.e, const.hbar, const.m_e

# Chosen conditions and rough typical SnO2 parameters
T = 298.15
N = 1e17 * 1e6              # donors, m^-3
eps_r = 12.0
eps_r_low, eps_r_high = 10.0, 14.0
mass_e, mass_h = 0.3, 1.0   # in electron masses
gap = 3.6                   # eV
donor_depth = 0.030         # eV
C_H = 20.0 * 1e-2           # Helmholtz capacitance, F/m^2
V_ref = 1.0                 # band bending of the example, V

eps = eps_r * const.epsilon_0
kT = const.k * T
Vt = kT / e
L_D = np.sqrt(eps * kT / (e**2 * N))
C_fb = eps / L_D
slope = 2 / (e * eps * N)
to_uF = 100.0               # F/m^2 -> uF/cm^2
inv2 = 1e-4                 # m^4/F^2 -> cm^4/uF^2

# ---------- numerical Poisson solution in reduced units ----------
x = np.linspace(0.0, 30.0, 6001)
h = x[1] - x[0]


def space_charge(v, sign=1):
    """Charge in units eps*kT/(e*L_D); sign +1 donors, -1 acceptors."""
    y = -v * np.exp(-x)
    y[-1] = 0.0
    bands = np.ones((3, len(x) - 2)) / h**2
    for _ in range(100):
        carriers = np.exp(sign * y[1:-1])
        residual = (y[2:] - 2 * y[1:-1] + y[:-2]) / h**2
        residual += sign * (1 - carriers)
        bands[1] = -2 / h**2 - carriers
        step = solve_banded((1, 1), bands, -residual)
        y[1:-1] += step
        if np.max(np.abs(step)) < 1e-7:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    return trapezoid(sign * (1 - np.exp(sign * y)), x)


dv = 0.05


def numeric_capacitance(v, sign=1):
    """Capacitance in F/m^2 from the slope of the computed charge."""
    dq = space_charge(v + dv, sign) - space_charge(v - dv, sign)
    return C_fb * dq / (2 * dv)


def inverse_square(V):
    """Closed form of 1/C^2, n-type, in m^4/F^2."""
    v = V / Vt
    return slope * Vt * (v + np.expm1(-v)) / np.expm1(-v)**2


# Closed form against the Poisson solution, weak to strong depletion
worst = 0.0
for v in (0.5, 1.0, 2.0, 4.0, 10.0, 30.0):
    ratio = numeric_capacitance(v)**-2 / inverse_square(v * Vt)
    worst = max(worst, abs(ratio - 1))
assert worst < 1e-3         # finite step dv and grid spacing
C_fb_numeric = numeric_capacitance(0.0)
assert abs(C_fb_numeric / C_fb - 1) < 1e-3

# Charge itself against the first integral
for v in (1.0, 5.0, 30.0):
    q_formula = np.sqrt(2 * (v - 1 + np.exp(-v)))
    assert abs(space_charge(v) / q_formula - 1) < 1e-4

# Leading departure from the line, by symbolic expansion in q = exp(-v)
vs, q = sp.symbols("v q", positive=True)
expansion = sp.series((vs - 1 + q) / (1 - q)**2, q, 0, 2).removeO()
assert sp.expand(expansion - (vs - 1 + (2 * vs - 1) * q)) == 0

# Straight-line fits to the computed capacitance
V_fit = np.linspace(0.25, 1.0, 7)
C_num = np.array([numeric_capacitance(V / Vt) for V in V_fit])
fit_slope, fit_const = np.polyfit(V_fit, C_num**-2, 1)
fit_zero = -fit_const / fit_slope
fit_N = 2 / (e * eps * fit_slope)
assert abs(fit_slope / slope - 1) < 1e-3
assert abs(fit_zero / Vt - 1) < 0.01

C_p = np.array([numeric_capacitance(-V / Vt, -1) for V in V_fit])
p_slope, p_const = np.polyfit(-V_fit, C_p**-2, 1)
p_zero = -p_const / p_slope
assert abs(p_slope / slope + 1) < 1e-3
assert abs(p_zero / Vt + 1) < 0.01

# Series Helmholtz layer: a small test capacitance makes the shift visible
C_test = 1.0 / to_uF
V_total, inv_total = [], []
for V in V_fit:
    v = V / Vt
    Q_hi = C_fb * Vt * space_charge(v + dv)
    Q_lo = C_fb * Vt * space_charge(v - dv)
    V_hi = V + dv * Vt + Q_hi / C_test
    V_lo = V - dv * Vt + Q_lo / C_test
    V_total.append((V_hi + V_lo) / 2)
    inv_total.append(((V_hi - V_lo) / (Q_hi - Q_lo))**2)
h_slope, h_const = np.polyfit(V_total, inv_total, 1)
h_zero = -h_const / h_slope
h_zero_formula = Vt - eps * e * N / (2 * C_test**2)
assert abs(h_slope / slope - 1) < 1e-3
assert abs(h_zero - h_zero_formula) < 0.02 * Vt
helmholtz_shift = eps * e * N / (2 * C_H**2)
helmholtz_shift_heavy = eps * e * 1e25 / (2 * C_H**2)


# ---------- Fermi statistics ----------
def fermi_integral(j, eta):
    top = np.sqrt(max(eta, 0.0) + 40.0)
    value = quad(lambda t: 2 * t**(2 * j + 1) * expit(eta - t * t),
                 0, top, epsabs=0, epsrel=1e-9, limit=200)[0]
    return value / gamma(j + 1)


def band_density(mass):
    return 2 * (mass * m0 * kT / (2 * np.pi * hbar**2))**1.5


N_c, N_v = band_density(mass_e), band_density(mass_h)


def degenerate_offset(density):
    """Offset in units kT/e: pressure formula and direct integral."""
    eta = brentq(lambda s: fermi_integral(0.5, s) - density / N_c, -20, 40)
    n_bulk = fermi_integral(0.5, eta)
    formula = fermi_integral(1.5, eta) / n_bulk
    direct = quad(lambda u: fermi_integral(0.5, eta - u) / n_bulk,
                  0, max(eta, 0) + 30, epsrel=1e-7, limit=200)[0]
    assert abs(direct / formula - 1) < 1e-5
    return formula


offset_FD = degenerate_offset(N)
offset_FD_heavy = degenerate_offset(1e26)
assert abs(offset_FD - 1 - N / (2**2.5 * N_c)) < 1e-4

# ---------- incomplete donor ionisation in the bulk ----------
K = N_c / 2 * np.exp(-donor_depth / Vt)     # donor degeneracy 2
ionised = (-K + np.sqrt(K**2 + 4 * K * N)) / (2 * N)
for f in (ionised, 0.5):
    a = (1 - f) / f
    direct = quad(lambda u: 1 - 1 / (1 + a * np.exp(-u))
                  + f * np.exp(-u), 0, 40)[0]
    assert abs(direct - (f - np.log(f))) < 1e-6
offset_ion = ionised - np.log(ionised)

# ---------- example values and remaining neglected effects ----------
W = np.sqrt(2 * eps * (V_ref - Vt) / (e * N))
C_ref = eps / W
assert abs(C_ref / numeric_capacitance(V_ref / Vt) - 1) < 1e-3
field = e * N * W / eps
field_numeric = Vt / L_D * space_charge(V_ref / Vt)
assert abs(field / field_numeric - 1) < 1e-3

# WKB exponent at the bulk band edge through the parabolic barrier
k_top = np.sqrt(2 * mass_e * m0 * e * V_ref) / hbar
W_barrier = np.sqrt(2 * eps * V_ref / (e * N))
wkb = 2 * W_barrier * quad(
    lambda s: k_top * np.sqrt((1 - s)**2), 0, 1)[0]
assert abs(wkb / (W_barrier * k_top) - 1) < 1e-8

# Bending at which equilibrium surface holes equal the donor density
fermi_depth = Vt * np.log(N_c / N)
V_holes = brentq(lambda V: np.log(N_v / N)
                 - (gap - fermi_depth - V) / Vt, 0, 2 * gap)
assert abs(V_holes - gap + Vt * np.log(N_c * N_v / N**2)) < 1e-8
assert V_ref < V_holes and V_ref < gap

print(f"temperature: {T:.2f} K")
print(f"donor density: {N*1e-6:.2e} cm^-3")
print(f"relative permittivity (rough): {eps_r:.0f}")
print(f"permittivity range (rough): {eps_r_low:.0f} to {eps_r_high:.0f}")
print(f"electron, hole mass (rough): {mass_e:.1f}, {mass_h:.1f} m_e")
print(f"gap (rough): {gap:.1f} eV")
print(f"donor depth (rough): {donor_depth*1e3:.0f} meV")
print(f"Helmholtz capacitance (rough): {C_H*to_uF:.0f} uF/cm^2")
print(f"kT/e: {Vt*1e3:.2f} mV")
print(f"Debye length: {L_D*1e9:.2f} nm")
print(f"flat-band capacitance, formula: {C_fb*to_uF:.4f} uF/cm^2")
print(f"flat-band capacitance, Poisson: {C_fb_numeric*to_uF:.4f} uF/cm^2")
print(f"slope, formula: {slope*inv2:.2f} cm^4/(uF^2 V)")
print(f"slope, fit to Poisson: {fit_slope*inv2:.2f} cm^4/(uF^2 V)")
print(f"fit window: {V_fit[0]:.2f} to {V_fit[-1]:.2f} V")
print(f"zero of fit from flat band: {fit_zero*1e3:.2f} mV")
print(f"donor density from fit: {fit_N*1e-6:.4e} cm^-3")
print(f"flat band recovered, error: {(fit_zero-Vt)*1e3:.3f} mV")
print(f"p-type zero of fit: {p_zero*1e3:.2f} mV")
print(f"worst relative error of closed form: {worst:.1e}")
print("V (V) | 1/C^2 curve | line (cm^4/uF^2)")
for V in (Vt, 0.05, 0.10, 0.20, 0.50, 1.00):
    line = slope * (V - Vt) * inv2
    print(f"{V:.4f} | {inverse_square(V)*inv2:.4f} | {line:.4f}")
print(f"1/C^2 at flat band: {inv2/C_fb**2:.4f} cm^4/uF^2")
print(f"bending of example: {V_ref:.2f} V")
print(f"depletion width: {W*1e9:.1f} nm")
print(f"capacitance: {C_ref*to_uF:.4f} uF/cm^2")
print(f"surface field: {field*1e-8:.3f} MV/cm")
print(f"Helmholtz shift of zero: {-helmholtz_shift*1e3:.4f} mV")
print(f"same at 1e19 cm^-3: {-helmholtz_shift_heavy*1e3:.2f} mV")
print(f"test Helmholtz capacitance: {C_test*to_uF:.1f} uF/cm^2")
print(f"its zero, Poisson: {h_zero*1e3:.2f} mV")
print(f"its zero, formula: {h_zero_formula*1e3:.2f} mV")
print(f"band density N_c: {N_c*1e-6:.2e} cm^-3")
print(f"offset with Fermi statistics: {offset_FD*Vt*1e3:.2f} mV")
print(f"same at 1e20 cm^-3: {offset_FD_heavy*Vt*1e3:.1f} mV")
print(f"ionised donor fraction in bulk: {ionised:.3f}")
print(f"offset with that fraction: {offset_ion*Vt*1e3:.2f} mV")
print(f"N inferred / true, low permittivity: {eps_r_low/eps_r:.3f}")
print(f"N inferred / true, high permittivity: {eps_r_high/eps_r:.3f}")
print(f"WKB tunnelling exponent: {wkb:.0f}")
print(f"bending where holes equal donors: {V_holes:.2f} V")
print("all good")
```

Printed output:

```
temperature: 298.15 K
donor density: 1.00e+17 cm^-3
relative permittivity (rough): 12
permittivity range (rough): 10 to 14
electron, hole mass (rough): 0.3, 1.0 m_e
gap (rough): 3.6 eV
donor depth (rough): 30 meV
Helmholtz capacitance (rough): 20 uF/cm^2
kT/e: 25.69 mV
Debye length: 13.05 nm
flat-band capacitance, formula: 0.8140 uF/cm^2
flat-band capacitance, Poisson: 0.8140 uF/cm^2
slope, formula: 117.49 cm^4/(uF^2 V)
slope, fit to Poisson: 117.48 cm^4/(uF^2 V)
fit window: 0.25 to 1.00 V
zero of fit from flat band: 25.68 mV
donor density from fit: 1.0000e+17 cm^-3
flat band recovered, error: -0.017 mV
p-type zero of fit: -25.68 mV
worst relative error of closed form: 1.3e-04
V (V) | 1/C^2 curve | line (cm^4/uF^2)
0.0257 | 2.7791 | 0.0000
0.0500 | 4.4736 | 2.8558
0.1000 | 9.1617 | 8.7302
0.2000 | 20.4972 | 20.4788
0.5000 | 55.7249 | 55.7249
1.0000 | 114.4684 | 114.4684
1/C^2 at flat band: 1.5093 cm^4/uF^2
bending of example: 1.00 V
depletion width: 113.7 nm
capacitance: 0.0935 uF/cm^2
surface field: 0.171 MV/cm
Helmholtz shift of zero: -0.0213 mV
same at 1e19 cm^-3: -2.13 mV
test Helmholtz capacitance: 1.0 uF/cm^2
its zero, Poisson: 17.16 mV
its zero, formula: 17.18 mV
band density N_c: 4.09e+18 cm^-3
offset with Fermi statistics: 25.80 mV
same at 1e20 cm^-3: 108.8 mV
ionised donor fraction in bulk: 0.879
offset with that fraction: 25.90 mV
N inferred / true, low permittivity: 0.833
N inferred / true, high permittivity: 1.167
WKB tunnelling exponent: 323
bending where holes equal donors: 3.36 V
all good
```
